# Critical thickness of a planar reaction layer

## Result and conditions

Reactants A and B meet at a flat interface and can form a product P. A uniform layer of P with thickness $h>0$ changes the free energy per area by

$$
\Delta G(h)=\Delta\gamma-gh,\qquad \Delta\gamma=\gamma_{AP}+\gamma_{PB}-\gamma_{AB}. \tag{1}
$$

Here $g$ is the free energy released per volume of product and $\gamma_{ij}$ is the free energy per area of the interface between $i$ and $j$. The unreacted contact has $\Delta G=0$. If $g>0$ and $\Delta\gamma>0$, the layer is unfavourable for $0<h<h^*$ and favourable for $h>h^*$, with

$$
h^*=\frac{\Delta\gamma}{g}. \tag{2}
$$

The conditions are fixed temperature and pressure, phases of constant composition, both reactants still present, flat interfaces that do not interact, and no strain energy. Equation (2) compares two states. It gives neither the rate of reaction nor the barrier to forming the layer.

## Derivation

Let the reaction be $A+B\to P$, written for one formula unit of each phase. Per unit area, the system starts with $N_A$ and $N_B$ units of the reactants. With chemical potentials $\mu_i$ per formula unit, the initial free energy is

$$
G_0=N_A\mu_A+N_B\mu_B+\gamma_{AB}.
$$

After $n$ units of P have formed per area, $n$ units of each reactant are gone. The A/B interface has been replaced by an A/P and a P/B interface:

$$
G_n=(N_A-n)\mu_A+(N_B-n)\mu_B+n\mu_P+\gamma_{AP}+\gamma_{PB}.
$$

On subtraction, the terms in $N_A$ and $N_B$ cancel:

$$
G_n-G_0=n(\mu_P-\mu_A-\mu_B)+\gamma_{AP}+\gamma_{PB}-\gamma_{AB}.
$$

The bracket is the reaction free energy $\Delta_rG$ per formula unit, which is negative for a bulk-favoured product. With $V_P$ the product volume per formula unit, define

$$
g=-\frac{\Delta_rG}{V_P},\qquad h=nV_P. \tag{3}
$$

The bulk term becomes $n\Delta_rG=-(h/V_P)\,gV_P=-gh$, which gives equation (1). Setting it to zero gives equation (2).

**Thickness convention.** Equation (3) defines thickness by the amount of product. Suppose a measurement reports $h'=h+\delta$ instead, because it assigns part of the interface regions to the layer. Substituting $h=h'-\delta$ gives

$$
\Delta G=\Delta\gamma-g(h'-\delta)=(\Delta\gamma+g\delta)-gh'.
$$

The apparent added interface energy rises by $g\delta$ and the break-even thickness by $\delta$, while the free energy of the physical state is unchanged. Interface energies and thicknesses must therefore use the same convention.

**Growth below break-even.** For $h>0$ the slope is $d\Delta G/dh=-g$, which is negative on both sides of $h^*$. A planar layer that already exists lowers its free energy by thickening, even while it is still less stable than the unreacted contact. Thus $h^*$ is a break-even thickness and not the top of a barrier. In this sharp-interface description the cost $\Delta\gamma$ is paid as a jump when the two new interfaces appear.

**Other signs.** If $g>0$ and $\Delta\gamma\le0$, every layer with $h>0$ is favourable and there is no critical thickness. If both are negative, then $\Delta G=-|\Delta\gamma|+|g|h$. The layer is then favourable below $|\Delta\gamma|/|g|$, although its bulk phase is not. If $g<0$ and $\Delta\gamma>0$, no layer is favourable.

**Limited supply.** Forming thickness $h$ uses $n=h/V_P$ units of each reactant, so the consumed thicknesses are

$$
t_A=h\frac{V_A}{V_P},\qquad t_B=h\frac{V_B}{V_P}. \tag{4}
$$

If a film of A is initially thinner than $h^*V_A/V_P$, no state with some A left and a uniform layer of P is favourable. Complete consumption needs a separate balance, because the A/P interface then disappears and P meets whatever lay behind A.

## A check by counting pairs

A stack of atomic planes provides a case in which every energy can be summed directly. Unlike planes interact with energies $\omega_1=0.93$, $\omega_2=2.00$ and $\omega_3=-1.00$ at separations of one, two and three planes, in model units per area. Like planes do not interact. The product is the alternating stack BABA….

In the bulk product, planes at odd separation are unlike and planes at even separation are alike. There is one pair per plane at each separation, so the energy per plane is $\omega_1+\omega_3=-0.07$ and the gain is 0.07. Among all arrangements of 12 planes on a ring, enumeration gives the alternating one as the lowest.

At an A/B interface, $d$ unlike pairs of separation $d$ cross the boundary:

$$
\gamma_{AB}=\omega_1+2\omega_2+3\omega_3=0.93+4.00-3.00=1.93.
$$

At an A/P interface the numbers of unlike crossing pairs are 1, 1 and 2 for the three separations. The product planes, however, already carry half the energy of the crossing pairs they would have in bulk P, namely $\tfrac12$, 0 and $\tfrac32$ pairs. The excesses are $\tfrac12$, 1 and $\tfrac12$:

$$
\gamma_{AP}=\tfrac12\omega_1+\omega_2+\tfrac12\omega_3=1.965.
$$

By symmetry $\gamma_{PB}$ is the same, so $\Delta\gamma=3.93-1.93=2.00$. Equation (2) predicts break-even at $2.00/0.07=28.57$ planes. Composition is conserved here if the layer has an even number of planes, so the first favourable layer should have 30. Direct sums over complete stacks, with layers of 2 to 60 planes, agree with equation (1) at every thickness and change sign between 28 and 30 planes. The agreement for the thinnest layer relies on the short range of these interactions: an added unlike-pair energy at separation five would shift the 2-plane layer away from equation (1).

## Worked example: hafnium silicate

Consider $\mathrm{HfO_2}+\mathrm{SiO_2}\to\mathrm{HfSiO_4}$ at 1200 K, with A hafnia, B silica glass and P crystalline hafnium silicate. All material inputs are rough typical values. The reaction enthalpy is $-0.34$ eV and the reaction entropy is $-0.175$ meV/K per formula unit, so

$$
\Delta_rG=-0.34+1200(0.000175)=-0.130\ \text{eV}.
$$

With $V_P=0.0650$ nm³,

$$
g=\frac{0.130}{0.0650}=2.00\ \text{eV/nm}^3.
$$

The assumed interface energies are $\gamma_{AB}=3.0$, $\gamma_{AP}=3.7$ and $\gamma_{PB}=3.1$ eV/nm². Hence

$$
\Delta\gamma=3.7+3.1-3.0=3.8\ \text{eV/nm}^2,\qquad
h^*=\frac{3.8}{2.00}=1.9\ \text{nm}.
$$

In SI units, $\Delta\gamma=0.61$ J/m² and $g=3.2\times10^8$ J/m³. A 1.0 nm layer costs $3.8-2.0=1.8$ eV/nm², while a 3.0 nm layer gains $6.0-3.8=2.2$ eV/nm².

With $V_A=0.0345$ nm³ and $V_B=0.0450$ nm³, equation (4) gives a consumption at break-even of 1.0 nm of hafnia and 1.3 nm of silica.

The interface energies are uncertain. If each may be wrong by 0.6 eV/nm² and all three errors act in the same direction on $\Delta\gamma$, then $\Delta\gamma$ lies between 2.0 and 5.6 eV/nm². With $g$ fixed, $h^*$ lies between 1.0 and 2.8 nm. The gain matters as much, because $\Delta_rG$ is a small difference between larger enthalpy and entropy terms: with the interface energies fixed, an enthalpy error of 0.05 eV in either direction puts $h^*$ between 1.4 and 3.1 nm.

Temperature enters through $g$. With reaction enthalpy, reaction entropy, volumes and interface energies held fixed,

$$
h^*(T)=\frac{V_P\Delta\gamma}{-\Delta_rH+T\Delta_rS}.
$$

Because $\Delta_rS<0$, heating reduces the denominator. The critical thickness rises from 1.5 nm at 1000 K to 4.1 nm at 1600 K and diverges near 1940 K, where the bulk gain vanishes. These values neglect the heat capacity of reaction and extend beyond the glass transition of silica. A reaction heat capacity of $\pm5$ J/(mol K), referred to 1200 K, would place the divergence between about 1890 and 2010 K and the 1600 K value between 3.9 and 4.3 nm. A higher temperature may speed up transport, but in this model it also makes a thin layer less favourable.

## When the two interfaces interact

The jump at $h=0$ is an idealization, since two interfaces closer than their own width are not independent. A simple model lets the added energy build up over a length $\xi$:

$$
\Delta G(h)=\Delta\gamma\left(1-e^{-h/\xi}\right)-gh. \tag{5}
$$

Its derivative is $(\Delta\gamma/\xi)e^{-h/\xi}-g$. Let $a=h^*/\xi=\Delta\gamma/(g\xi)$. The derivative vanishes when $e^{-h/\xi}=1/a$, so

$$
h_{\text{peak}}=\xi\ln a .
$$

For $a>1$ this is a maximum at positive thickness, because the second derivative $-(\Delta\gamma/\xi^2)e^{-h/\xi}$ is negative. Using $\Delta\gamma=ag\xi$, its height is

$$
\Delta G_{\text{peak}}=\Delta\gamma\left(1-\frac1a\right)-g\xi\ln a=g\xi(a-1-\ln a).
$$

For $a\le1$ the free energy falls for all $h>0$, and the critical thickness disappears even though $\Delta\gamma>0$.

To find break-even for $a>1$, set $u=h/\xi$ in $\Delta G=0$, which gives $u=a(1-e^{-u})$. With $v=u-a$ this becomes $v=-ae^{-a}e^{-v}$, or $ve^v=-ae^{-a}$. One solution is $v=-a$, the unreacted state $u=0$. The other lies on the principal branch $W_0$ of the Lambert function:

$$
h_{\text{int}}=\xi\left[a+W_0(-ae^{-a})\right].
$$

For an assumed $\xi=0.30$ nm, $a=6.3$ and break-even moves only from 1.900 to 1.897 nm. The peak lies at 0.55 nm with height 2.1 eV/nm². Within equation (5), a planar layer thinner than the peak tends to shrink and a thicker one tends to grow. For $a>1$ this limits the earlier growth statement to layers thicker than $h_{\text{peak}}$. The peak is thinner than one crystal cell, taken as 0.60 nm high, so its position is only indicative.

## Strain

Let the product carry an equal strain $\varepsilon$ in both in-plane directions while its normal strain $\varepsilon_z$ is free. For a linear isotropic solid with Lamé constants $\lambda$ and $\mu$, the energy density is

$$
w=\tfrac12\lambda(2\varepsilon+\varepsilon_z)^2+\mu(2\varepsilon^2+\varepsilon_z^2).
$$

Setting $\partial w/\partial\varepsilon_z=0$ makes the normal stress zero:

$$
\lambda(2\varepsilon+\varepsilon_z)+2\mu\varepsilon_z=0
\quad\Rightarrow\quad
\varepsilon_z=-\frac{2\lambda\varepsilon}{\lambda+2\mu}.
$$

The in-plane stress is then

$$
\sigma=\lambda(2\varepsilon+\varepsilon_z)+2\mu\varepsilon
=2\mu\varepsilon\,\frac{3\lambda+2\mu}{\lambda+2\mu}.
$$

In terms of Young's modulus $E$ and Poisson's ratio $\nu$, $2\mu=E/(1+\nu)$ and $\lambda/\mu=2\nu/(1-2\nu)$. The fraction therefore equals $(1+\nu)/(1-\nu)$, and $\sigma=E\varepsilon/(1-\nu)$. Two in-plane directions each contribute $\tfrac12\sigma\varepsilon$:

$$
w=\frac{E\varepsilon^2}{1-\nu},\qquad h^*_{\text{strain}}=\frac{\Delta\gamma}{g-w}\quad(w<g). \tag{6}
$$

If $w\ge g$ and $\Delta\gamma>0$, no thickness is favourable.

For rough values $E=225$ GPa and $\nu=0.25$, a strain of 1% costs 0.19 eV/nm³ and raises $h^*$ to 2.1 nm. The bulk gain is cancelled at 3.3%. The reaction also shrinks the material, from $0.0345+0.0450=0.0795$ nm³ to 0.0650 nm³ per formula unit. If the product had to keep the lateral dimensions of an isotropically scaled reactant volume, its strain would be

$$
\left(\frac{0.0795}{0.0650}\right)^{1/3}-1=6.9\%.
$$

The linear estimate of the cost is then 9.0 eV/nm³, far above $g$. This constraint is an extreme case. A planar layer can instead take the volume change along its normal, as an 18% loss of total thickness with no in-plane strain, and the volume change alone does not fix which case applies. What equation (6) shows is that $h^*$ stays between 1.9 and 2.1 nm only if the in-plane strain of the product stays below about 1%. At a residual strain of 3.3% no thickness is favourable.

## Favourable does not mean easily nucleated

A layer must start somewhere. Consider a disc of radius $R$ and thickness $h$ with rim energy $\gamma_e$ per area:

$$
\Delta G_{\text{disc}}=\pi R^2(\Delta\gamma-gh)+2\pi Rh\gamma_e .
$$

For $h\le h^*$ both terms are non-negative and lateral growth never pays. For $h>h^*$, setting the derivative with respect to $R$ to zero gives

$$
R_c=\frac{h\gamma_e}{gh-\Delta\gamma},\qquad
\Delta G_c=\frac{\pi h^2\gamma_e^2}{gh-\Delta\gamma}.
$$

The second expression follows because the area term at $R_c$ is minus half the rim term. Minimizing over $h$ requires

$$
2h(gh-\Delta\gamma)-gh^2=h(gh-2\Delta\gamma)=0,
$$

so $h=2h^*$. There $gh-\Delta\gamma=\Delta\gamma$, and

$$
R_c=\frac{2\gamma_e}{g},\qquad \Delta G_c=\frac{4\pi\gamma_e^2\Delta\gamma}{g^2}. \tag{7}
$$

With $\gamma_e=3.4$ eV/nm², the disc is 3.8 nm thick, has a radius of 3.4 nm and costs about 138 eV. This is over 1300 times the thermal energy of 0.103 eV, so thermal nucleation by this route is negligible. The value is an upper bound for the strain-free sharp-interface model, since other shapes cost less. A lens of two spherical caps with the same $\gamma_{AB}$, $\gamma_{AP}$ and $\gamma_{PB}$ costs about 61 eV, still near 600 times the thermal energy. By equation (4), a disc 3.8 nm thick also needs about 2.6 nm of silica. Nucleation at defects is not evaluated here.

## Relation to real stacks and use of the formula

Hafnia on silicon is commonly separated from it by a silica interlayer, roughly 1 nm thick or less in transistor gate stacks. The example needs 1.3 nm of silica to reach break-even, so the assumption of excess silica can fail there. If the silica is used up, the product meets silicon and equation (2) no longer describes the final state. The inputs are meant for the crystalline silicate; an amorphous mixed layer would need its own $g$ and interface energies. The critical thickness is also only about three crystal cells, so a continuum value should not be read to better than a cell.

Two smaller corrections can be sized. If each reactant contains 1% of an ideal solute on a sublattice with one site per formula unit (the cation sites), its chemical potential falls by about $0.01\,k_BT$; on the two anion sites the fall would be twice as large. Together these reduce the gain by 0.002 eV per formula unit and raise $h^*$ to 1.93 nm. Atmospheric pressure acting on the volume change contributes about $10^{-5}$ eV per formula unit, which is negligible here.

To apply the result:

1. Evaluate $\Delta_rG$ at the process temperature, for the reactant phases actually present, and set $g=-\Delta_rG/V_P$, keeping the sign.
2. Obtain all three interface energies with the thickness convention of equation (3), and carry their errors into $\Delta\gamma$.
3. Subtract the strain energy density from $g$. If the remainder is positive and $\Delta\gamma>0$, then $h^*$ is $\Delta\gamma$ divided by the remainder. If the remainder is not positive, a layer with $\Delta\gamma>0$ has no critical thickness.
4. Check with equation (4) that both reactants survive to $h^*$.
5. Treat nucleation and transport separately. A film thicker than $h^*$ is favoured over the unreacted contact under the stated conditions, but it need not form in the available time.

The numerical output below lists the inputs and results at higher precision than the rough material data justify.

## Table of computed values

```
PLANE MODEL (energies in model units per area)
unlike-pair energy at separation 1: 0.93 model units
unlike-pair energy at separation 2: 2.00 model units
unlike-pair energy at separation 3: -1.00 model units
interface energy A/B: 1.930 model units
interface energy A/P: 1.965 model units
interface energy P/B: 1.965 model units
net added interface energy: 2.000 model units
bulk gain per product plane: 0.070 model units
predicted critical thickness: 28.57 planes
first favourable layer by direct sum: 30 planes
energy change of 2-plane layer: 1.860 model units
HAFNIUM SILICATE EXAMPLE (rough inputs)
temperature: 1200 K
reaction enthalpy per formula unit: -0.34 eV
reaction entropy per formula unit: -0.175 meV/K
reaction free energy per formula unit: -0.130 eV
volumes hafnia, silica, silicate: 0.0345, 0.0450, 0.0650 nm^3
interface energies AB, AP, PB: 3.0, 3.7, 3.1 eV/nm^2
free-energy gain g: 2.000 eV/nm^3
free-energy gain g, converted: 3.204e+08 J/m^3
net added interface energy: 3.800 eV/nm^2
net added interface energy, converted: 0.609 J/m^2
critical thickness: 1.900 nm
formula units per area at break-even: 29.23 nm^-2
free-energy change at h = 1.0 nm: 1.800 eV/nm^2
free-energy change at h = 3.0 nm: -2.200 eV/nm^2
hafnia and silica consumed: 1.008, 1.315 nm
critical thickness at 1000 K: 1.497 nm
critical thickness at 1200 K: 1.900 nm
critical thickness at 1400 K: 2.600 nm
critical thickness at 1600 K: 4.117 nm
temperature where bulk gain vanishes: 1943 K
NEGLECTED EFFECTS
interface interaction decay length: 0.30 nm
critical thickness with interaction: 1.8966 nm
thickness at interaction peak: 0.554 nm
height of interaction peak: 2.093 eV/nm^2
Young modulus, Poisson ratio: 225 GPa, 0.25 (no unit)
trial in-plane strain: 1.0 %
strain energy at trial strain: 0.187 eV/nm^3
critical thickness at trial strain: 2.096 nm
strain that cancels bulk gain: 3.27 %
strain if volume change is constrained: 6.94 %
strain energy if constrained: 9.03 eV/nm^3
solute fraction in each reactant: 1.0 %
critical thickness with solutes: 1.931 nm
pressure term at 1 atm per formula unit: 9.17e-06 eV
assumed error of each interface energy: 0.6 eV/nm^2
resulting extreme critical thicknesses: 1.00 to 2.80 nm
crystal cell height: 0.60 nm; critical thickness: 3.17 cells
disc rim energy: 3.4 eV/nm^2
disc saddle thickness and radius: 3.80, 3.40 nm
disc nucleation barrier: 138.0 eV
thermal energy kT: 0.1034 eV
disc barrier divided by kT: 1335 (no unit)
```
